**Logarithmic bias of Poisson counts and its effect on fitted film roughness**

For a Poisson count N with mean μ, conditioned on N ≥ 1, the program tests E[ln N] − ln μ = −1/(2μ) − 5/(12μ²) − 3/(4μ³) − … against direct probability sums at μ = 50, 100 and 200. It also asserts that the error for a binomial count with μ = 100 and success probability p = 0.5 lies within 2% of the leading rule −(1−p)/(2μ), and that at μ = 200 ln(N+½) leaves an error near −1/(24μ²). The film model is R = R_F exp(−σ²qq′), where R_F is the smooth-surface reflectivity, σ the roughness, and q and q′ the vertical momentum transfers outside and inside the film. Its roughness factor is compared with a non-absorbing error-function profile cut into 0.02 nm slices; for these slices the largest difference in ln R is 0.0015. For the tungsten example, an unweighted log fit overestimates σ² by 1.16×10⁻³ nm², against 1.10×10⁻³ nm² from the leading rule. Simulated scans are asserted to agree with the predicted biases of the unweighted log, count-weighted log and Poisson-likelihood fits. The output also shows that averaging the logarithms of 25 frames makes the bias 1.8 times the scatter, whereas adding the counts first reduces the shift of σ² to 4.4×10⁻⁵ nm².

## Check in Python

```python
# Result under test: for a Poisson count N of mean mu, conditioned on N >= 1,
#   E[ln N] - ln mu = -1/(2 mu) - 5/(12 mu^2) - 3/(4 mu^3) - ...
# and its effect on the roughness sigma of a thick film fitted to ln(counts).
# Film model: mu(q) = I0 * R_F(q) * exp(-s*g), s = sigma^2, g = q*q_in,
# q = vertical momentum transfer outside, q_in = the same inside the film,
# R_F = reflectivity of the smooth surface. Lengths in nm, energy in eV.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.stats import binom, norm, poisson


def log_moments(mean, offset=0.0):
    """Bias and variance of ln(N+offset) by direct summation."""
    half = 12 * np.sqrt(mean) + 40
    lowest = 0 if offset > 0 else 1
    n = np.arange(max(lowest, int(mean - half)), int(mean + half) + 2)
    p = poisson.pmf(n, mean)
    p = p / p.sum()
    deviation = np.log((n + offset) / mean)
    bias = p @ deviation
    return bias, p @ (deviation - bias) ** 2


# --- single count: series, cause, offset, sign change ---
for m in (50.0, 100.0, 200.0):
    series = -1 / (2 * m) - 5 / (12 * m**2) - 3 / (4 * m**3)
    assert abs(log_moments(m)[0] - series) < 4 / m**4
trials, prob = 200, 0.5
n = np.arange(1, trials + 1)
p = binom.pmf(n, trials, prob)
binomial_mean = trials * prob
binomial_bias = (p / p.sum()) @ np.log(n / binomial_mean)
binomial_rule = -(1 - prob) / (2 * binomial_mean)
assert abs(binomial_bias / binomial_rule - 1) < 0.02
half_offset_coefficient = 200.0**2 * log_moments(200.0, 0.5)[0]
assert abs(half_offset_coefficient + 1 / 24) < 0.01
zero_bias_mean = brentq(lambda m: log_moments(m)[0], 1.0, 4.0)

# --- film and instrument: rough typical values ---
energy = 8048.0
sigma = 0.5
delta_w, beta_w = 4.6e-5, 3.9e-6
delta_si, beta_si = 7.6e-6, 1.7e-7
film_thickness = 1000.0
incident = 1.5e8
dwell = 1.0
frames = 25
background = 0.1
dead_time = 1e-7
beam_height_mm = 0.1
angle_offset_deg = 0.001
density_error = 0.02
k = energy * const.e / (const.hbar * const.c) * 1e-9
q = np.linspace(2.0, 5.0, 61)


def smooth_and_g(q_values, delta):
    q_in = np.sqrt(q_values**2 - 8 * k**2 * delta)
    smooth = ((q_values - q_in) / (q_values + q_in)) ** 2
    return smooth, q_values * q_in


def model_log_r(q_values, delta):
    smooth, path = smooth_and_g(q_values, delta)
    return np.log(smooth) - sigma**2 * path


def stack_log_r(q_values, delta, beta, thickness, rough):
    """Multilayer recursion; last medium is the substrate."""
    kz = [q_values / 2 + 0j]
    for d, b in zip(delta, beta):
        kz.append(np.sqrt(q_values**2 / 4 - 2 * k**2 * (d - 1j * b)))
    thick = list(thickness) + [0.0]
    r = np.zeros(len(q_values), complex)
    for j in range(len(delta) - 1, -1, -1):
        top, bottom = kz[j], kz[j + 1]
        face = (top - bottom) / (top + bottom)
        face = face * np.exp(-2 * top * bottom * rough**2)
        lower = r * np.exp(2j * bottom * thick[j])
        r = (face + lower) / (1 + face * lower)
    return np.log(np.abs(r) ** 2)


smooth_r, g = smooth_and_g(q, delta_w)
log_r = model_log_r(q, delta_w)
mu = incident * np.exp(log_r)
x = -g
ones = np.ones_like(q)


def fit_slope(y, weight):
    """Weighted straight-line fit y = a + s*x; returns s."""
    total = weight.sum(-1, keepdims=True)
    centred = x - (weight * x).sum(-1, keepdims=True) / total
    return (weight * centred * y).sum(-1) / (weight * centred**2).sum(-1)


# roughness factor against a sliced error-function density profile
dz = 0.02
z = np.arange(-5 * sigma + dz / 2, 5 * sigma, dz)
profile = np.append(delta_w * norm.cdf(z / sigma), delta_w)
sliced = stack_log_r(q, profile, 0 * profile, [dz] * len(z), 0.0)
profile_difference = np.max(np.abs(sliced - log_r))
assert profile_difference < 0.05

# --- bias of the unweighted log fit: leading rule and exact sums ---
gc = g - g.mean()
leading_shift = np.sum(gc / (2 * mu)) / np.sum(gc**2)
moments = np.array([log_moments(m) for m in mu])
exact_shift = fit_slope(moments[:, 0], ones)
exact_std = np.sqrt(np.sum(gc**2 * moments[:, 1])) / np.sum(gc**2)
assert exact_shift > 0
assert abs(leading_shift / exact_shift - 1) < 0.15
summed_bias = np.array([log_moments(frames * m)[0] for m in mu])
summed_shift = fit_slope(summed_bias, ones)
assert abs(summed_shift * frames / leading_shift - 1) < 0.02
low = mu < 100
low_share = -np.sum(gc[low] * moments[low, 0]) / np.sum(gc**2) / exact_shift

# --- simulated scans ---
rng = np.random.default_rng(12345)
counts = rng.poisson(mu, (20000, len(q)))
counts = counts[np.all(counts > 0, axis=1)].astype(float)
y = np.log(counts) - np.log(incident * smooth_r)
relative_noise = counts / mu - 1
plain_error = fit_slope(y, ones) - sigma**2
weighted_error = fit_slope(y, counts) - sigma**2

# Poisson maximum likelihood by Newton steps, all scans together
xc = x - np.sum(mu * x) / np.sum(mu)
da = np.zeros(len(counts))
ds = np.zeros(len(counts))
for _ in range(8):
    m = mu * np.exp(da[:, None] + ds[:, None] * xc)
    g0, g1 = (counts - m).sum(1), (counts - m) @ xc
    h00, h01, h11 = m.sum(1), m @ xc, m @ xc**2
    det = h00 * h11 - h01**2
    step = (h00 * g1 - h01 * g0) / det
    da += (h11 * g0 - h01 * g1) / det
    ds += step
assert np.max(np.abs(step)) < 1e-9


def mean_without_linear_noise(error, weight):
    """Subtract the zero-mean linear noise to sharpen the mean."""
    rest = error - fit_slope(relative_noise, weight)
    return rest.mean(), rest.std() / np.sqrt(len(rest))


plain_mean, plain_se = mean_without_linear_noise(plain_error, ones)
weighted_mean, weighted_se = mean_without_linear_noise(weighted_error, mu)
ml_mean, ml_se = mean_without_linear_noise(ds, mu)
design = np.column_stack([ones, x])
information = design.T @ (mu[:, None] * design)
leverage = np.sum(design * np.linalg.solve(information, design.T).T, axis=1)
weighted_rule = np.linalg.solve(information, design.T @ (0.5 - mu * leverage))[1]
ml_rule = np.linalg.solve(information, design.T @ (-0.5 * mu * leverage))[1]
assert abs(plain_mean - exact_shift) < 5 * plain_se
assert abs(plain_error.std() / exact_std - 1) < 0.03
# the 3 percent allowance covers the next order in 1/mu
assert abs(weighted_mean - weighted_rule) < 5 * weighted_se + 0.03 * abs(weighted_rule)
assert abs(ml_mean - ml_rule) < 5 * ml_se + 0.03 * abs(ml_rule)


def sigma_shift(shift):
    return np.sqrt(sigma**2 + shift) - sigma


# --- neglected effects, noise-free, seen through the same log fit ---
film = stack_log_r(q, [delta_w, delta_si], [beta_w, beta_si],
                   [film_thickness], sigma)
angle = np.arcsin(q / (2 * k))
q_offset = 2 * k * np.sin(angle + np.radians(angle_offset_deg))
neglected = {
    "background": np.log1p(background / mu),
    "dead time": -np.log1p(mu * dead_time / dwell),
    "finite film and absorption (this thickness, equal roughnesses)": film - log_r,
    "error-function profile (no absorption, these slices)": sliced - log_r,
    "density 2 percent low": model_log_r(q, delta_w * (1 - density_error)) - log_r,
    "angle offset": model_log_r(q_offset, delta_w) - log_r,
}

print("Mean count | exact log bias | -1/(2 mu)   (dimensionless)")
for m in (1.0, 2.0, 3.0, 5.0, 10.0, 20.0, 50.0, 100.0):
    print(f"  {m:5.0f} | {log_moments(m)[0]:+.5f} | {-1/(2*m):+.5f}")
print(f"Mean count where conditional bias vanishes: {zero_bias_mean:.3f}")
print(f"Binomial, mean {binomial_mean:.0f}, p {prob}: bias {binomial_bias:.6f},"
      f" rule {binomial_rule:.6f}")
print(f"mu^2 * bias of ln(N+1/2), mu=200: {half_offset_coefficient:.5f}")
print(f"Photon energy: {energy:.0f} eV; wavenumber: {k:.3f} nm^-1")
print(f"Tungsten delta, beta: {delta_w:.1e}, {beta_w:.1e}")
print(f"Silicon delta, beta: {delta_si:.1e}, {beta_si:.1e}")
print(f"Critical q: {np.sqrt(8*k**2*delta_w):.3f} nm^-1")
print(f"True roughness: {sigma:.2f} nm; film thickness: {film_thickness:.0f} nm")
print(f"Incident photons per point: {incident:.2e}; dwell: {dwell:.0f} s")
print(f"Points: {len(q)}, q from {q[0]:.1f} to {q[-1]:.1f} nm^-1")
print(f"Expected counts at first, last point: {mu[0]:.0f}, {mu[-1]:.2f}")
print(f"g at first, last point: {g[0]:.3f}, {g[-1]:.3f} nm^-2")
print(f"Log bias at last point: exact {moments[-1,0]:.5f},"
      f" leading {-1/(2*mu[-1]):.5f}")
print(f"Shift of sigma^2, leading rule: {leading_shift:.4e} nm^2")
print(f"Shift of sigma^2, exact sums: {exact_shift:.4e} nm^2")
print(f"Shift of sigma^2, simulation: {plain_mean:.4e} +- {plain_se:.1e} nm^2")
print(f"Share of shift from points below 100 counts: {100*low_share:.1f} %")
print(f"Shift of sigma, exact sums: {sigma_shift(exact_shift):.4e} nm"
      f" = {10*sigma_shift(exact_shift):.4e} angstrom")
print(f"Scatter of sigma^2, one frame: {exact_std:.4e} nm^2")
print(f"Bias/scatter, one frame: {exact_shift/exact_std:.3f}")
print(f"Bias/scatter, {frames} frames, logs averaged:"
      f" {exact_shift/exact_std*np.sqrt(frames):.3f}")
print(f"Shift of sigma^2, {frames} frames summed before log: {summed_shift:.4e} nm^2")
print(f"Count-weighted log fit: bias {weighted_mean:.3e},"
      f" rule {weighted_rule:.3e}, scatter {weighted_error.std():.3e} nm^2")
print(f"Poisson likelihood: bias {ml_mean:.3e}, rule {ml_rule:.3e},"
      f" scatter {ds.std():.3e} nm^2")
print(f"Largest |ln R| difference, sliced profile: {profile_difference:.5f}")
print(f"Assumed background {background} count/point, dead time {dead_time:.0e} s,"
      f" angle offset {angle_offset_deg} deg")
print("Neglected effects, shift of fitted sigma:")
for name, change in neglected.items():
    print(f"  {name}: {sigma_shift(fit_slope(change, ones)):+.3e} nm")
print(f"Largest footprint of {beam_height_mm} mm beam:"
      f" {beam_height_mm/np.sin(angle[0]):.2f} mm")
print("success")
```

It prints:

```
Mean count | exact log bias | -1/(2 mu)   (dimensionless)
      1 | +0.35139 | -0.50000
      2 | +0.00027 | -0.25000
      3 | -0.09426 | -0.16667
      5 | -0.10509 | -0.10000
     10 | -0.05511 | -0.05000
     20 | -0.02615 | -0.02500
     50 | -0.01017 | -0.01000
    100 | -0.00504 | -0.00500
Mean count where conditional bias vanishes: 2.002
Binomial, mean 100, p 0.5: bias -0.002519, rule -0.002500
mu^2 * bias of ln(N+1/2), mu=200: -0.04209
Photon energy: 8048 eV; wavenumber: 40.785 nm^-1
Tungsten delta, beta: 4.6e-05, 3.9e-06
Silicon delta, beta: 7.6e-06, 1.7e-07
Critical q: 0.782 nm^-1
True roughness: 0.50 nm; film thickness: 1000 nm
Incident photons per point: 1.50e+08; dwell: 1 s
Points: 61, q from 2.0 to 5.0 nm^-1
Expected counts at first, last point: 102921, 12.01
g at first, last point: 3.681, 24.692 nm^-2
Log bias at last point: exact -0.04508, leading -0.04162
Shift of sigma^2, leading rule: 1.1019e-03 nm^2
Shift of sigma^2, exact sums: 1.1558e-03 nm^2
Shift of sigma^2, simulation: 1.1556e-03 +- 4.2e-06 nm^2
Share of shift from points below 100 counts: 96.5 %
Shift of sigma, exact sums: 1.1545e-03 nm = 1.1545e-02 angstrom
Scatter of sigma^2, one frame: 3.2310e-03 nm^2
Bias/scatter, one frame: 0.358
Bias/scatter, 25 frames, logs averaged: 1.789
Shift of sigma^2, 25 frames summed before log: 4.4150e-05 nm^2
Count-weighted log fit: bias -9.504e-05, rule -9.464e-05, scatter 6.475e-04 nm^2
Poisson likelihood: bias 1.015e-06, rule 1.015e-06, scatter 6.477e-04 nm^2
Largest |ln R| difference, sliced profile: 0.00150
Assumed background 0.1 count/point, dead time 1e-07 s, angle offset 0.001 deg
Neglected effects, shift of fitted sigma:
  background: -2.199e-04 nm
  dead time: -2.354e-04 nm
  finite film and absorption (this thickness, equal roughnesses): +3.724e-05 nm
  error-function profile (no absorption, these slices): -5.714e-05 nm
  density 2 percent low: -1.154e-04 nm
  angle offset: +1.982e-05 nm
Largest footprint of 0.1 mm beam: 4.08 mm
success
```
